# Series and Parallel Limits on the Conductivity of an Equal-Volume Composite: verification in Python

```python
"""
Result under test: for two materials filling equal volumes of a box,
    2*k1*k2/(k1+k2) <= k_eff <= (k1+k2)/2,
with equality for layers across (series) and along (parallel) the heat flow.
For k1 = 1 and k2 = 100 W/(m K) the limits are to be 1.98 and 50.5 W/(m K).

k1, k2 : thermal conductivities of the poor and the good conductor
k_eff  : (heat current)*(length)/((end area)*(temperature difference))
The box has isothermal end faces and insulated sides. The heat equation is
solved with trilinear finite elements, each with one constant conductivity.
No rule for combining conductivities enters the solver.
Thickness in um divided by W/(m K) gives resistance in mm^2 K/W.
"""
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

STIFF = np.array([[1.0, -1.0], [-1.0, 1.0]])
MASS = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6.0
ELEMENT = (np.kron(STIFF, np.kron(MASS, MASS))
           + np.kron(MASS, np.kron(STIFF, MASS))
           + np.kron(MASS, np.kron(MASS, STIFF)))


def solve_box(k):
    """Unit temperature difference along axis 0, cubic elements of side 1.
    Returns k_eff from the flux, k_eff from the dissipation,
    element-mean axial fluxes, and nodal temperatures."""
    nx, ny, nz = k.shape
    node = np.arange((nx + 1) * (ny + 1) * (nz + 1))
    node = node.reshape(nx + 1, ny + 1, nz + 1)
    corners = np.stack([node[a:nx + a, b:ny + b, c:nz + c].ravel()
                        for a in (0, 1) for b in (0, 1) for c in (0, 1)],
                       axis=1)
    values = k.ravel()[:, None, None] * ELEMENT
    rows = np.repeat(corners, 8, axis=1).ravel()
    cols = np.tile(corners, (1, 8)).ravel()
    matrix = coo_matrix((values.ravel(), (rows, cols)),
                        shape=(node.size, node.size)).tocsr()
    temp = np.zeros(node.size)
    temp[node[0].ravel()] = 1.0
    free = node[1:-1].ravel()
    load = -(matrix[free] @ temp)
    temp[free] = spsolve(matrix[free][:, free].tocsc(), load)
    dissipation = temp @ (matrix @ temp)
    gradient = (temp[corners[:, :4]].mean(axis=1)
                - temp[corners[:, 4:]].mean(axis=1)).reshape(k.shape)
    flux = k * gradient
    return (flux.mean() * nx, dissipation * nx / (ny * nz),
            flux, temp[node])


def series(a, b, share_a=0.5):
    return 1.0 / (share_a / a + (1.0 - share_a) / b)


def parallel(a, b, share_a=0.5):
    return share_a * a + (1.0 - share_a) * b


def refine(tiles, r):
    return np.kron(tiles, np.ones((r, r)))[:, :, None]


k1, k2 = 1.0, 100.0
k_ser, k_par = series(k1, k2), parallel(k1, k2)
assert round(k_ser, 2) == 1.98 and abs(k_par - 50.5) < 1e-12

# Layers: equal volumes, unequal volumes, and many thin sheets.
for poor_rows in (4, 2):
    across = np.full((8, 8), k2)
    across[:poor_rows] = k1
    share = poor_rows / 8
    found_ser = solve_box(refine(across, 1))[0]
    found_par = solve_box(refine(across.T, 1))[0]
    assert abs(found_ser / series(k1, k2, share) - 1) < 1e-9
    assert abs(found_par / parallel(k1, k2, share) - 1) < 1e-9
sheets = np.full((8, 8), k2)
sheets[::2] = k1
assert abs(solve_box(refine(sheets, 1))[0] / k_ser - 1) < 1e-9
assert abs(solve_box(refine(sheets.T, 1))[0] / k_par - 1) < 1e-9

# The series value stays below 2*k1 even for a huge k2.
huge = np.full((4, 2, 1), 1e6)
huge[:2] = k1
k_huge = solve_box(huge)[0]
assert k_ser < k_huge < 2 * k1

# Random equal-volume mosaics: identities and limits.
# The grid values are not converged: they lie above the true k_eff, for
# some mosaics by more than 40 %. The flux is singular where tiles meet
# corner to corner, so convergence is slow, and the change between two
# grids understates the error.
rng = np.random.default_rng(7)
mosaic_values = []
first_mosaic = None
for trial in range(20):
    tiles = rng.permutation(np.repeat([k1, k2], 32)).reshape(8, 8)
    if first_mosaic is None:
        first_mosaic = tiles
    k_flux, k_diss, flux, _ = solve_box(refine(tiles, 4))
    section_flux = flux.mean(axis=(1, 2))
    assert np.ptp(section_flux) < 1e-8 * section_flux.mean()
    assert abs(k_diss / k_flux - 1) < 1e-8
    assert k_ser < k_flux < k_par
    mosaic_values.append(k_flux)
k_coarse = mosaic_values[0]
k_fine = solve_box(refine(first_mosaic, 8))[0]
assert k_ser < k_fine < k_par

# Layers with one pair of tiles exchanged lie close to the limits.
swapped = np.full((8, 8), k2)
swapped[:4] = k1
swapped[0, 0], swapped[7, 0] = k2, k1
k_near_ser = solve_box(refine(swapped, 4))[0]
k_near_par = solve_box(refine(swapped.T, 4))[0]
assert k_ser < k_near_ser < k_par
assert k_ser < k_near_par < k_par

# Worked example: two layers, 10 K over a path of two layer thicknesses.
layer_um = 100.0
path_um = 2 * layer_um
delta_T, mean_T = 10.0, 300.0
res1, res2 = layer_um / k1, layer_um / k2
q_ser = delta_T / (res1 + res2) * 1e3
drop1 = delta_T * res1 / (res1 + res2)
drop2 = delta_T - drop1
q1 = k1 * delta_T / path_um * 1e3
q2 = k2 * delta_T / path_um * 1e3
q_par = (q1 + q2) / 2
iron_share = q2 / (q1 + q2)

stack = np.full((8, 2, 1), k2)
stack[:4] = k1
k_num, _, _, temp = solve_box(stack)
assert abs(delta_T * (1 - temp[4].mean()) - drop1) < 1e-8
assert abs(k_num * delta_T / path_um * 1e3 / q_ser - 1) < 1e-8
side = np.full((8, 2, 1), k2)
side[:, 0] = k1
k_num, _, flux, _ = solve_box(side)
assert abs(flux[:, 1].sum() / flux.sum() - iron_share) < 1e-9
assert abs(k_num * delta_T / path_um * 1e3 / q_par - 1) < 1e-8

# Neglected effects; inputs are rough typical values.
# One eighth of a cell with a cubic gas bubble at its centre.
k_gas = 0.03
octant = np.full((11, 11, 11), k1)
octant[:4, :4, :4] = k_gas
bubble_share = np.mean(octant == k_gas)
k_bubbly = solve_box(octant)[0]
assert series(k_gas, k1, bubble_share) < k_bubbly
assert k_bubbly < parallel(k_gas, k1, bubble_share)
ser_bubbly = series(k_bubbly, k2)

slope1, slope2, warmer = 1e-3, -1e-3, 100.0
k1_warm = k1 * (1 + slope1 * warmer)
k2_warm = k2 * (1 + slope2 * warmer)
k_iron = 80.0

res_int = 0.01
loss_int = res_int / (res1 + res2 + res_int)
thin_um = 9 * res_int / (1 / k1 + 1 / k2)
# Check with an explicit resistive sheet between two ten-element layers.
cell_um = thin_um / 10
column = np.concatenate([np.full(10, k1), [cell_um / res_int],
                         np.full(10, k2)])
k_column = solve_box(np.tile(column[:, None, None], (1, 2, 1)))[0]
assert abs(k_column * 20 / 21 / (0.9 * k_ser) - 1) < 1e-8

path_nm = 10.0
path_ratio = path_nm / (layer_um * 1e3)
index = 1.5
T_hot = mean_T + delta_T / 2
q_rad = index**2 * constants.Stefan_Boltzmann * (
    T_hot**4 - (T_hot - drop1)**4) / 1e3
rad_ratio = q_rad / q_ser
assert max(loss_int, path_ratio, rad_ratio) < 0.01

to_ev = 1e-10 / constants.e
W = "W/(m K)"
print(f"k1 (enamel-like): {k1:.0f} {W}")
print(f"k2 (iron-like): {k2:.0f} {W}")
print(f"series limit: {k_ser:.6f} {W}")
print(f"parallel limit: {k_par:.1f} {W}")
print(f"series limit: {k_ser * to_ev:.3e} eV/(s angstrom K)")
print(f"parallel limit: {k_par * to_ev:.3e} eV/(s angstrom K)")
print(f"ratio of limits: {k_par / k_ser:.2f}")
print(f"series value for k2 = 1e6 {W}: {k_huge:.6f} {W}")
print("-- finite-element arrangements, equal volumes")
print(f"20 mosaics, lowest unconverged value: {min(mosaic_values):.2f} {W}")
print(f"20 mosaics, highest unconverged value: {max(mosaic_values):.2f} {W}")
print(f"first mosaic, 32 x 32 grid, unconverged: {k_coarse:.2f} {W}")
print(f"first mosaic, 64 x 64 grid, unconverged: {k_fine:.2f} {W}")
print(f"series layers, one pair swapped: {k_near_ser:.3f} {W}")
print(f"parallel layers, one pair swapped: {k_near_par:.2f} {W}")
print("-- worked example")
print(f"thickness of each layer: {layer_um:.0f} um")
print(f"path length: {path_um:.0f} um")
print(f"temperature difference: {delta_T:.0f} K")
print(f"mean temperature: {mean_T:.0f} K")
print(f"resistance of enamel: {res1:.0f} mm^2 K/W")
print(f"resistance of iron: {res2:.0f} mm^2 K/W")
print(f"series flux: {q_ser:.2f} kW/m^2")
print(f"series drop in enamel: {drop1:.3f} K")
print(f"series drop in iron: {drop2:.3f} K")
print(f"parallel flux in enamel: {q1:.0f} kW/m^2")
print(f"parallel flux in iron: {q2:.0f} kW/m^2")
print(f"parallel mean flux: {q_par:.0f} kW/m^2")
print(f"parallel heat share of iron: {100 * iron_share:.2f} %")
print("-- neglected effects (rough inputs)")
print(f"bubble volume share in enamel: {100 * bubble_share:.1f} %")
print(f"gas conductivity: {k_gas:.2f} {W}")
print(f"enamel with bubbles: {k_bubbly:.3f} {W}")
print(f"series value with bubbles: {ser_bubbly:.3f} {W}")
print(f"slopes, enamel and iron: {100*slope1:.1f}, {100*slope2:.1f} %/K")
print(f"series, {warmer:.0f} K warmer: {series(k1_warm, k2_warm):.3f} {W}")
print(f"parallel, {warmer:.0f} K warmer: "
      f"{parallel(k1_warm, k2_warm):.2f} {W}")
print(f"series with iron at {k_iron:.0f} {W}: {series(k1, k_iron):.3f} {W}")
print(f"parallel with iron at {k_iron:.0f} {W}: "
      f"{parallel(k1, k_iron):.1f} {W}")
print(f"interface resistance: {res_int:.2f} mm^2 K/W")
print(f"series loss from one interface: {100 * loss_int:.4f} %")
print(f"layer thickness for 10 % loss: {thin_um * 1e3:.1f} nm")
print(f"electron mean free path in iron: {path_nm:.0f} nm")
print(f"mean free path / thickness: {100 * path_ratio:.3f} %")
print(f"refractive index of enamel: {index:.1f}")
print(f"radiative flux estimate: {q_rad:.3f} kW/m^2")
print(f"radiative / series flux: {100 * rad_ratio:.3f} %")
print("all good")
```

Output:

```
k1 (enamel-like): 1 W/(m K)
k2 (iron-like): 100 W/(m K)
series limit: 1.980198 W/(m K)
parallel limit: 50.5 W/(m K)
series limit: 1.236e+09 eV/(s angstrom K)
parallel limit: 3.152e+10 eV/(s angstrom K)
ratio of limits: 25.50
series value for k2 = 1e6 W/(m K): 1.999998 W/(m K)
-- finite-element arrangements, equal volumes
20 mosaics, lowest unconverged value: 4.92 W/(m K)
20 mosaics, highest unconverged value: 28.95 W/(m K)
first mosaic, 32 x 32 grid, unconverged: 28.95 W/(m K)
first mosaic, 64 x 64 grid, unconverged: 28.11 W/(m K)
series layers, one pair swapped: 2.121 W/(m K)
parallel layers, one pair swapped: 47.24 W/(m K)
-- worked example
thickness of each layer: 100 um
path length: 200 um
temperature difference: 10 K
mean temperature: 300 K
resistance of enamel: 100 mm^2 K/W
resistance of iron: 1 mm^2 K/W
series flux: 99.01 kW/m^2
series drop in enamel: 9.901 K
series drop in iron: 0.099 K
parallel flux in enamel: 50 kW/m^2
parallel flux in iron: 5000 kW/m^2
parallel mean flux: 2525 kW/m^2
parallel heat share of iron: 99.01 %
-- neglected effects (rough inputs)
bubble volume share in enamel: 4.8 %
gas conductivity: 0.03 W/(m K)
enamel with bubbles: 0.929 W/(m K)
series value with bubbles: 1.840 W/(m K)
slopes, enamel and iron: 0.1, -0.1 %/K
series, 100 K warmer: 2.173 W/(m K)
parallel, 100 K warmer: 45.55 W/(m K)
series with iron at 80 W/(m K): 1.975 W/(m K)
parallel with iron at 80 W/(m K): 40.5 W/(m K)
interface resistance: 0.01 mm^2 K/W
series loss from one interface: 0.0099 %
layer thickness for 10 % loss: 89.1 nm
electron mean free path in iron: 10 nm
mean free path / thickness: 0.010 %
refractive index of enamel: 1.5
radiative flux estimate: 0.137 kW/m^2
radiative / series flux: 0.138 %
all good
```
